# Why Compressive Strain Lowers the Transparency Density of Quantum-Well Lasers

## 1. Definitions and conventions

A quantum well contains equal sheet densities $n$ of injected electrons and holes. Each population is in thermal equilibrium within its own band, with quasi-Fermi levels $F_c$ and $F_v$ and a common temperature $T$. The lowest electron subband has its edge at $E_{c1}$, the highest valence subband at $E_{v1}$. The gap that matters is $E_{c1}-E_{v1}$, which includes confinement. Define

$$x=\frac{F_c-E_{c1}}{kT},\qquad y=\frac{E_{v1}-F_v}{kT}.$$

Both grow as carriers are added. Hole energy is counted downward, so the most favourable hole state has the lowest hole energy. In-plane strain $\varepsilon$ is negative in compression. Masses are in units of the free-electron mass $m_0$.

Transparency is the density at which stimulated emission first balances absorption on some transition. Laser threshold lies higher, because gain must also pay for optical losses.

The claim has conditions. At fixed temperature and nearly fixed electron mass, compression lowers the transparency density in so far as it reduces the valence density of states within a few $kT$ of the band top. The accompanying shift of the gap is not the cause.

## 2. The transparency condition

Consider a vertical transition between a valence state at energy $E_1$, electron occupation $f_v$, and a conduction state at $E_2$, occupation $f_c$. Emission needs a filled upper and an empty lower state; absorption needs the reverse. The matrix element is common, so the net emission rate is proportional to

$$f_c(1-f_v)-f_v(1-f_c)=f_c-f_v=f_c+f_h-1,\qquad f_h=1-f_v.$$

The Fermi function falls with its argument. Hence $f_c>f_v$ means $E_2-F_c<E_1-F_v$, or

$$F_c-F_v>E_2-E_1 .$$

As $n$ grows, the left side grows, and the transition of lowest energy is inverted first. If both subbands have their extrema at $k=0$, that energy is $E_{c1}-E_{v1}$. Since $F_c-F_v=E_{c1}-E_{v1}+kT(x+y)$, transparency is

$$x+y=0 .$$

The gap has dropped out: a rigid shift of either band carries its quasi-Fermi level along at fixed density. The transition is allowed for light polarized in the well plane, because the top valence state at $k=0$ is a heavy hole, built from in-plane $p$ orbitals, and both lowest envelopes are even.

## 3. From level separation to density

For a parabolic subband of mass $m$, spin included, the states per area in $dk$ number $k\,dk/\pi$. From $E=\hbar^2k^2/2m$ follows $k\,dk=m\,dE/\hbar^2$. With $t=E/kT$,

$$n=N_c\int_0^\infty\frac{dt}{1+e^{t-x}}=N_c\Big[-\ln(1+e^{x-t})\Big]_0^\infty=N_c\ln(1+e^x),\qquad N_c=\frac{m_ckT}{\pi\hbar^2}.$$

Likewise $n=N_v\ln(1+e^y)$. The occupation at the electron edge is

$$f_c=\frac{e^x}{1+e^x}=1-\frac1{1+e^x}=1-e^{-n/N_c},$$

and $f_h=1-e^{-n/N_v}$. Setting $f_c+f_h=1$ gives

$$\boxed{e^{-n/N_c}+e^{-n/N_v}=1}$$

The left side falls steadily from 2 to 0 as $n$ grows, so there is one root.

To weigh the two bands, vary $n$ and $N_v$ at fixed $N_c$:

$$-\frac{dn}{N_c}e^{-n/N_c}-\left(\frac{dn}{N_v}-\frac{n\,dN_v}{N_v^2}\right)e^{-n/N_v}=0 .$$

With $A=(n/N_c)e^{-n/N_c}$ and $B=(n/N_v)e^{-n/N_v}$ this reads $(A+B)\,d\ln n=B\,d\ln N_v$, so

$$\frac{\partial\ln n}{\partial\ln N_v}=\frac{B}{A+B},\qquad \frac{\partial\ln n}{\partial\ln N_c}=\frac{A}{A+B}.$$

The second follows by exchanging the bands. Both lie between 0 and 1 and add to 1. A smaller valence density of states therefore lowers $n$, but less than in proportion.

Four cases show the range.

- **Equal bands.** $2e^{-n/N_c}=1$, so $n=N_c\ln2=0.693N_c$, and each band has sensitivity $1/2$.
- **$N_v=2N_c$.** With $s=e^{-n/2N_c}$ the law is $s^2+s=1$, so $s=(\sqrt5-1)/2$ and $n=-2N_c\ln s=0.962N_c$.
- **Very heavy holes.** For $n\ll N_v$, $1-e^{-n/N_v}\approx n/N_v$, hence $n\approx N_c\ln(N_v/n)$. The growth is logarithmic. Here $B\approx n/N_v$ and $A\approx(n/N_c)(n/N_v)$, so the valence sensitivity is about $1/(1+n/N_c)$.
- **Very light holes.** Exchanging the roles gives $n\approx N_v\ln(N_c/n)$, which tends to zero with $N_v$. At fixed electron mass, equal masses are thus not a minimum of $n$; they are a point on a continuing descent.

Direct integration over $k$, with the levels found numerically, agrees with the law to one part in a million for $N_v/N_c=1,2,5,10$.

## 4. What strain does to the valence edges

The film is free to relax along its normal, so the normal stress vanishes: $C_{11}\varepsilon_\perp+2C_{12}\varepsilon=0$, or $\varepsilon_\perp=-2(C_{12}/C_{11})\varepsilon$. Compression in the plane stretches the normal.

The valence top is a quadruplet with angular momentum $J=3/2$. Cubic symmetry fixes the form of the volume-preserving strain term; in hole energy it is $b\sum_i\varepsilon_{ii}(J_i^2-5/4)$, which defines the deformation potential $b$. Using $J_x^2+J_y^2=15/4-J_z^2$,

$$b\left[\varepsilon\left(\tfrac{15}{4}-J_z^2\right)+\varepsilon_\perp J_z^2-\tfrac54(2\varepsilon+\varepsilon_\perp)\right]=b(\varepsilon_\perp-\varepsilon)\left(J_z^2-\tfrac54\right).$$

The last bracket is $+1$ for heavy holes ($J_z=\pm3/2$) and $-1$ for light holes ($\pm1/2$). The hole energies shift by $+Q$ and $-Q$, with $Q=b(\varepsilon_\perp-\varepsilon)$.

Take $b=-1.8$ eV, $C_{12}/C_{11}=0.5$ and $\varepsilon=-1\%$. Then $\varepsilon_\perp=+1\%$ and $Q=-1.8\times0.02$ eV $=-36$ meV. Heavy holes become more favourable by 36 meV and light holes less favourable by 36 meV. The volume change shifts both equally; it belongs to the band offset, which is held fixed in the comparison.

## 5. Why the splitting reduces the density of states

The hole kinetic energy, with $\{A,B\}=(AB+BA)/2$, is the Luttinger form

$$\frac{\hbar^2}{2m_0}\Big[(\gamma_1+\tfrac52\gamma_2)k_{\rm tot}^2-2\gamma_2\sum_ik_i^2J_i^2-4\gamma_3\sum_{i<j}k_ik_j\{J_i,J_j\}\Big].$$

Let the in-plane vector $k$ point along $x$. For $J_z=\pm3/2$, $\langle J_x^2\rangle=3/4$; for $\pm1/2$ it is $7/4$. In units of $\hbar^2/2m_0$ the diagonal energies are

$$\text{heavy: }(\gamma_1+\gamma_2)k^2+(\gamma_1-2\gamma_2)k_z^2,\qquad \text{light: }(\gamma_1-\gamma_2)k^2+(\gamma_1+2\gamma_2)k_z^2 .$$

The "heavy" hole, heavy along the normal, is the lighter one in the plane. What prevents the well from profiting is the coupling. From $\langle\frac32|J_x^2|{-\frac12}\rangle=\langle\frac32|\{J_x,J_z\}|\frac12\rangle=\sqrt3/2$, its two parts are

$$r=\sqrt3\,\gamma_2k^2,\qquad s=2\sqrt3\,\gamma_3\,k\,k_z .$$

The state $|\frac32\rangle+i|{-\frac32}\rangle$ is carried by the coupling to components $-s-ir$ on $|\frac12\rangle$ and $-r+is$ on $|{-\frac12}\rangle$, which is $-(r-is)$ times the fixed combination $i|\frac12\rangle+|{-\frac12}\rangle$. The four components therefore split into two pairs, with couplings $r\mp is$. In a symmetric well, reflection $z\to-z$ exchanges the pairs, so every subband is doubly degenerate. For $k$ along $[110]$, $\gamma_2$ in $r$ is replaced by $\gamma_3$; the main calculation uses the mean $\bar\gamma$ for all directions. For the well of Section 6, averaging over the actual directions instead raises the densities by 1–2% and leaves their ratio near 0.74.

In the well $k_z=-i\,d/dz$, and the two couplings act differently.

**The coupling $s$** changes envelope parity. It joins the first heavy subband (HH1) to odd light-hole states, and its second-order effect is proportional to $k^2$. It alters the mass at the zone centre.

**The coupling $r$** preserves parity. It joins HH1 to the nearby first light subband (LH1), and its second-order effect, about $-r^2/\Delta$ with $\Delta$ the LH1–HH1 spacing, is proportional to $k^4$. It leaves the edge mass alone but flattens the band further out, where thermal holes sit.

Compression increases $\Delta$. This weakens the flattening of the top subband and also lowers the thermal weight of the higher ones: two contributions to one reduction.

For such non-parabolic subbands, a suitable measure is the thermal density of states

$$N_v^*=\sum_j\int\frac{k\,dk}{\pi}\,e^{-[E_j(k)-E_1(0)]/kT},\qquad m^*=\frac{\pi\hbar^2N_v^*}{kT}.$$

For one parabolic band $m^*$ is its mass. For dilute holes, $f_h\approx e^{y-(E-E_1)/kT}$ and $n\approx N_v^*e^y$, so $N_v^*$ is then the property of the valence band that matters. Using it in the boxed law is an approximation when holes are partly degenerate; full Fermi counting decides the results below.

## 6. The worked well

The parameters are rough typical values for InGaAs wells on InP, the regime of 1.55 µm lasers: width 7 nm, $\gamma_{1,2,3}=11.0,4.2,5.0$, electron mass 0.045, hole offset 0.20 eV, $T=300$ K. The same well is computed at each strain, with all other parameters fixed. Here $kT=25.85$ meV and $N_c=0.486\times10^{12}$ cm$^{-2}$.

| $\varepsilon$ (%) | LH1–HH1 (meV) | $m^*$ | $n$ ($10^{12}$ cm$^{-2}$) |
|---|---|---|---|
| +0.5 | 12 | 1.72 | 1.30 |
| 0 | 46 | 0.86 | 1.08 |
| −0.5 | 79 | 0.49 | 0.92 |
| −1.0 | 113 | 0.33 | 0.80 |
| −1.5 | 146 | 0.24 | 0.72 |

One per cent of compression lowers $n$ from $1.08$ to $0.80\times10^{12}$ cm$^{-2}$, by 26%. Divided by the well width, these are 1.5 and $1.1\times10^{18}$ cm$^{-3}$. For both wells, inversion was sought over all wavevectors and hole subbands: it is absent at $0.99n$ and present at $1.01n$.

Mild tension is the control. It strains the crystal too, but brings LH1 towards HH1, doubles $m^*$ and raises $n$. The flattening is then so strong that the valence maximum lies slightly away from $k=0$, a few meV above the zone-centre value; the lowest vertical transition stays at $k=0$ because the electron energy rises much faster. Larger tension puts LH1 on top and is a separate case, to which this trend does not extend. Strain as such does not help; a lower valence density of states does. Successive half-per-cent steps of compression from zero gain 0.17, 0.12 and 0.08 in the table's units (differences taken before rounding), a diminishing return.

### The electron and hole levels

In the unstrained well, transparency has $x=2.11$, with edge occupations $f_c=0.89$ and $f_h=0.11$. So many valence states are available that the holes are spread thinly and $F_v$ stays $2.11\,kT\approx55$ meV inside the gap. The electrons must be driven equally far into their band to make up the separation.

Now strain the well at this same density. The electron level $x$ is unchanged, since the electron band is held fixed. The hole level rises, and the separation exceeds the gap by 25.9 meV. For dilute holes, $y=\ln(n/N_v^*)$ predicts a rise of

$$kT\ln\frac{9.27}{3.52}=25.85\times0.97\ \text{meV}\approx25\ \text{meV},$$

where the figures are $N_v^*$ in $10^{12}$ cm$^{-2}$. The reduced density of states thus accounts for nearly all of the excess; partial degeneracy of the holes supplies the rest.

Carriers can then be removed until the excess is gone. At the new transparency $x=1.43$. The electron level has fallen by $(2.11-1.43)kT\approx18$ meV and the hole level by the remaining 8 meV. Strain acts on the holes, but most of the slack is taken up by the degenerate electrons, whose level moves faster with density.

### Flattening against extra subbands

The thermal mass separates into the top subband and all others (sums here are taken before rounding, so a last digit may differ by one; a larger basis or box raises the totals by up to 0.004):

- unstrained: $0.570+0.289=0.858$;
- strained: $0.208+0.118=0.326$.

To weigh them in density, change one part at a time and solve the boxed law with $N_v/N_c=m^*/0.045$. The law gives 1.075 for the unstrained and 0.783 for the strained well (in $10^{12}$ cm$^{-2}$), about 0.6% and 2% below full counting.

Changing the top subband alone gives $m^*=0.208+0.289=0.497$, a ratio of 11.0, and $n\approx0.905$. Changing the others alone gives $m^*=0.570+0.118=0.687$, a ratio of 15.3, and $n\approx1.004$. The separate drops are about 0.17 and 0.07, against 0.29 together. They do not add, because each change counts for more once the other has been made. Averaged over the two orders, the top subband contributes

$$\tfrac12\left[(1.075-0.905)+(1.004-0.783)\right]\approx0.196,$$

or about two thirds. The other subbands contribute one third. The second heavy subband hardly moves at $k=0$: it lies 41 meV from HH1 without strain and 42 meV with it. Its shape away from $k=0$ does change, since $s$ couples it to LH1, which is 5 meV away without strain and 71 meV away with it. Here too $r$ adds: the thermal mass of the second subband falls from 0.11 to 0.06 with $s$ alone and from 0.24 to 0.10 with both couplings.

### Edge mass against thermal mass

The zone-centre mass falls merely from 0.106 to 0.0945 (the listed 0.1068 and 0.0947 are curvatures taken at $k=0.025$ nm$^{-1}$, slightly high), by 11%, while the thermal mass of the same subband falls from 0.570 to 0.208. An argument from the edge mass would miss most of the effect.

The difference comes from $r$ and $s$ acting together; neither alone gives the full thermal mass. The part played by $r$ can be estimated. Choose $k$ so that the edge mass alone would give a hole energy $kT$; then $\hbar^2k^2/2m_0=0.106\,kT$. With $\bar\gamma=4.6$,

$$r=\sqrt3\times4.6\times0.106\,kT\approx0.84\,kT\approx22\ \text{meV}.$$

The downward push $r^2/\Delta$ is about $22^2/46\approx11$ meV without strain, and $22^2/113\approx4$ meV with it, at the same $k$. The first is a large part of the 26 meV expected from the edge mass. This is an estimate: it takes equal HH1 and LH1 envelopes, keeps $\Delta$ at its $k=0$ value and omits the $k^4$ terms from $s$.

### Why a large change in states gives a moderate change in density

$N_v^*$ falls by a factor 2.6, $n$ by a factor 1.35. The valence sensitivity is 0.30 for the unstrained and 0.36 for the strained well; the heavy-hole limit $1/(1+n/N_c)$ gives 0.31 for the former. The observed ratio corresponds to $\ln1.35/\ln2.64\approx0.31$, in the same range. Even at 1% compression $N_v^*/N_c$ is 7.2, far from equal bands.

## 7. Weighing what was left out

Each line below alters one ingredient. The last column is the strained density over the unstrained one; the base value is 0.74.

| Change | Ratio |
|---|---|
| strain coupling to split-off band | 0.76 |
| $r$ for $[100]$ / $[110]$ | 0.75 / 0.72 |
| hole offset 0.15 / 0.25 eV | 0.74 / 0.74 |
| strained electron mass +10% | 0.79 |
| electrons in higher and barrier states | 0.73 |
| 350 K | 0.77 |

**Split-off band.** In orbital terms, strain moves the in-plane $p$ orbitals by $Q$ and the normal one by $-2Q$. The light hole is $2/3$ normal orbital, the split-off state $1/3$; their energies are $-Q$ and $0$, and their coupling has size $(\sqrt2/3)\,|{-2Q}-Q|=\sqrt2|Q|$. With a split-off gap of 330 meV and $|Q|=36$ meV, the lower root of

$$\lambda^2-366\lambda+(36\times330-2\times36^2)=0\quad(\text{meV})$$

is 27.4 meV. The light-hole edge returns by 8.6 meV, which weakens the benefit slightly. Coupling to this band through confinement and in-plane motion is not included in the table, and it is not negligible for the absolute values. A six-band treatment of the same well lowers the LH1–HH1 spacings to about 41 and 92 meV and raises the densities to about 1.12 and 0.85 (ratio 0.76), or 1.17 and 0.90 with warping (ratio 0.77). The tabulated densities are thus low by roughly 3–13%, and the gain is nearer 23–24% than 26%.

**Offset.** A change of 50 meV without shear moves the unstrained density by 2% or less, against 26% for the shear. The transparency density thus depends only weakly on the depth of the hole well in this range.

**Electron mass.** This is the largest correction to the ratio in the table. The electron sensitivity is $1-0.36=0.64$, so a 10% heavier mass should raise $n$ by about 6%; full counting gives 0.85 instead of 0.80, in agreement.

**Barrier electrons.** With an electron offset of 0.15 eV and 10 nm of barrier on each side, closed by hard walls, both densities rise by 2–3%. This small figure belongs to that thin, closed barrier. The number of barrier states grows with thickness, so the wide confining layers of a real laser can raise both densities much more, and the ratio moves as well: counting with flat bands and no space-charge bending, 50 nm on each side raises the densities by about 27% and 19% and gives a ratio near 0.69.

**Temperature.** For fixed parabolic masses, both $N$ are proportional to $T$, and so is $n$: a factor 1.17 from 300 to 350 K. The computed factors are 1.20 and 1.24, because a hotter population also reaches the flatter and higher parts of the valence bands.

**Coherence.** The strain must survive growth. For a surface layer of thickness $h$ and misfit $f=|\varepsilon|$, the force per length drawing out a misfit dislocation is $2G\frac{1+\nu}{1-\nu}fhb_d\cos\lambda$, with shear modulus $G$, Poisson ratio $\nu$ and Burgers length $b_d$. The opposing line tension is approximately $\frac{Gb_d^2(1-\nu\cos^2\theta)}{4\pi(1-\nu)}[\ln(h/b_d)+1]$. Their balance gives

$$h_c=\frac{b_d(1-\nu\cos^2\theta)}{8\pi(1+\nu)f\cos\lambda}\left[\ln\frac{h_c}{b_d}+1\right].$$

For $\nu=1/3$, $\cos\theta=\cos\lambda=1/2$ and $b_d$ of a lattice constant near 0.59 nm divided by $\sqrt2$, $h_c\approx9$ nm at 1% and 5 nm at 1.5%. In this isotropic estimate the 7 nm well is stable at 1%. At 1.5% it would exceed this surface-layer limit. In a buried well a dislocation must leave a line at each interface, which roughly doubles the opposing tension and raises the limit.

## 8. The model beside a real laser

Wells several nanometres thick with about 1% compression are in the range used for 1.55 µm emission, and transparency densities of order $10^{18}$ cm$^{-3}$ are the expected size. Real designs break the assumption that strain alone changes. Compression is obtained by adding indium, which also alters the masses, the offsets and the gap, and the width is then readjusted to hold the wavelength. The table gives the scale: 10% in electron mass moves the ratio from 0.74 to 0.79, and 50 meV in hole offset hardly moves it. Changes of the Luttinger parameters with composition, non-parabolicity of the electron band, lifetime broadening and many-body reshaping of the spectrum are not sized here. Nor does the 26% carry over directly to threshold current, which depends also on losses, optical confinement and recombination.

The explanation fails where its links fail: if the layer relaxes, if small tension brings the light holes closer, or if the electron mass rises enough to offset the valence gain. It weakens when the light holes already lie many $kT$ away. The values behind these notes are listed in the numerical output that follows.

## Numbers as computed

```
kT at 300 K: 25.85 meV
electron mass: 0.045 m0; Nc: 0.4860 e12 cm^-2
Nv/Nc = 1: n/Nc = 0.6931
Nv/Nc = 2: n/Nc = 0.9624
Nv/Nc = 5: n/Nc = 1.4060
Nv/Nc = 10: n/Nc = 1.8023
Luttinger parameters: 11.0, 4.2, 5.0; well 7.0 nm
offsets: hole 0.2 eV, electron 0.15 eV; b = -1.8 eV
C12/C11 = 0.5; barriers in box: 10.0 nm each side
strain in plane -1.0 %, normal 1.0 %
edge shift Q at this strain: -36.0 meV
strain %: LH1-HH1 meV, thermal mass m0, n_tr e12 cm^-2
+0.5: 12.0, 1.7179, 1.3034
+0.0: 45.8, 0.8583, 1.0814
-0.5: 79.4, 0.4938, 0.9162
-1.0: 112.7, 0.3255, 0.7990
-1.5: 145.9, 0.2406, 0.7179
unstrained: HH2-HH1 40.7 meV, edge mass 0.1068 m0
  thermal mass: top 0.5695, others 0.2888 m0
  Nv* 9.2688 e12 cm^-2, Nv*/Nc 19.073
  simple law n 1.0749 e12 cm^-2, sensitivity 0.299
  x = 2.111; fc = 0.892, fh = 0.108
  n/width = 1.545 e18 cm^-3
strained: HH2-HH1 42.0 meV, edge mass 0.0947 m0
  thermal mass: top 0.2078, others 0.1177 m0
  Nv* 3.5151 e12 cm^-2, Nv*/Nc 7.233
  simple law n 0.7829 e12 cm^-2, sensitivity 0.357
  x = 1.430; fc = 0.807, fh = 0.193
  n/width = 1.141 e18 cm^-3
strained/unstrained n_tr: 0.7389
excess separation at unstrained n_tr: 25.89 meV
split-off gap 0.33 eV; LH edge shift 8.57 meV
n_tr unstrained -> strained, e12 cm^-2:
split-off: 1.0814 -> 0.8222, ratio 0.760
warping [100]: 1.0022 -> 0.7557, ratio 0.754
warping [110]: 1.2033 -> 0.8677, ratio 0.721
hole offset 0.15 eV: 1.1019 -> 0.8133, ratio 0.738
hole offset 0.25 eV: 1.0683 -> 0.7898, ratio 0.739
strained electron mass +10%: 1.0814 -> 0.8507, ratio 0.787
electron level 1: 57.0 meV, next +113.8 meV
barrier electrons: 1.1178 -> 0.8168, ratio 0.731
350 K: 1.2959 -> 0.9919, ratio 0.765
critical thickness: 1.0 % 9.3 nm, 1.5 % 5.4 nm
```
